# Why More Grazing Emission Can Worsen Photoelectron Film Thickness: a numerical check

```python
# RESULT UNDER TEST: the photoelectron thickness estimate
#   d_app = L cos(theta) ln(1 + r)
# has an optimum emission angle. Towards grazing emission the ratio error
# shrinks, but misalignment, thickness spread and elastic scattering grow.
# theta: emission angle from the surface normal; d: true film thickness
# r: film/substrate intensity ratio divided by that of the pure materials
# L: attenuation length calibrated on a smooth film at theta = 0
# T: substrate share of the normalized signal, so r = 1/T - 1
# albedo: elastic share of all collisions in the transport approximation
# Lengths are in nm, energies in eV, angles in degrees unless converted.
from functools import lru_cache
import numpy as np
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expn

rng = np.random.default_rng(12345)
film = 2.0
inelastic_mfp = 3.5
transport_mfp = 25.0
ratio_error = 0.05
total_counts = 2.0e4
tilt_error = 0.5
thickness_spread = 0.2
kinetic_energy = 1380.0
inner_potential = 10.0
slope_rms = 0.03
acceptance_half = 5.0
elastic_mfp = 2.5
forward_g = 1 - elastic_mfp / transport_mfp

total_mfp = 1 / (1 / inelastic_mfp + 1 / transport_mfp)
albedo = total_mfp / transport_mfp
film_tau = film / total_mfp

# Forward transport: piecewise constant source density on a depth grid.
edges = np.concatenate([np.linspace(0, 2, 401),
                        np.geomspace(2, 20, 181)[1:]])
middle = 0.5 * (edges[1:] + edges[:-1])


def source_response(scatter_share):
    e2 = expn(2, np.abs(middle[:, None] - edges[None, :]))
    cell = np.abs(e2[:, 1:] - e2[:, :-1])
    i = np.arange(middle.size)
    cell[i, i] = 2 - e2[i, i] - e2[i, i + 1]
    return np.linalg.inv(np.eye(middle.size) - 0.5 * scatter_share * cell)


def escape_weights(mu):
    return np.exp(-edges[:-1] / mu) - np.exp(-edges[1:] / mu)


def tail_signal(response, mu):
    per_cell = escape_weights(mu) @ response
    return np.cumsum(per_cell[::-1])[::-1]


response = source_response(albedo)


@lru_cache(maxsize=None)
def log_share(mu):
    tail = tail_signal(response, mu)
    return np.log(tail / tail[0])


def transmission(thickness, mu):
    return np.exp(np.interp(np.asarray(thickness) / total_mfp,
                            edges[:-1], log_share(float(mu))))


def fitted_length(thickness, mu):
    return -thickness / (mu * np.log(transmission(thickness, mu)))


length = fitted_length(film, 1.0)


def cosine(angle):
    return np.cos(np.radians(angle))


def elastic_bias(angle):
    mu = cosine(angle)
    return -length * mu * np.log(transmission(film, mu)) / film - 1


# Test the total signal against Chandrasekhar's H function.
nodes, weights = np.polynomial.legendre.leggauss(80)
nodes, weights = 0.5 * (nodes + 1), 0.5 * weights
h_nodes = np.ones_like(nodes)


def h_function(mu):
    integral = np.sum(weights * nodes * h_nodes / (mu + nodes))
    return 1 / (np.sqrt(1 - albedo) + 0.5 * albedo * integral)


for _ in range(60):
    h_nodes = np.array([h_function(m) for m in nodes])
for angle in (0, 60, 80):
    mu = cosine(angle)
    expected = h_function(mu) / np.sqrt(1 - albedo)
    # Tolerance covers the finite depth cells.
    assert abs(tail_signal(response, mu)[0] / expected - 1) < 2e-3


# Reversed random walk: collision density of electrons sent inwards.
def reversed_walk(angle, scatter_mfp, g, particles=600000):
    step = 1 / (1 / inelastic_mfp + 1 / scatter_mfp)
    share = step / scatter_mfp
    depth = np.zeros(particles)
    mu = np.full(particles, cosine(angle))
    weight, everywhere, deep = 1.0, 0.0, 0.0
    while weight > 1e-5:
        depth = depth + mu * step * rng.exponential(size=depth.size)
        inside = depth > 0
        depth, mu = depth[inside], mu[inside]
        everywhere += weight * depth.size
        deep += weight * np.count_nonzero(depth > film)
        weight *= share
        u = rng.random(depth.size)
        if g == 0:
            c = 2 * u - 1
        else:
            c = (1 + g*g - ((1 - g*g) / (1 - g + 2*g*u))**2) / (2*g)
        side = np.sqrt(np.clip((1 - mu*mu) * (1 - c*c), 0, None))
        turn = np.cos(2 * np.pi * rng.random(depth.size))
        mu = np.clip(mu * c + side * turn, -1, 1)
    return deep / everywhere


walk_difference = 0.0
for angle in (0, 60, 80):
    walked = np.log(reversed_walk(angle, transport_mfp, 0.0))
    solved = np.log(transmission(film, cosine(angle)))
    walk_difference = max(walk_difference, abs(walked / solved - 1))
# Tolerance is several standard errors of the random walk.
assert walk_difference < 0.015

# Grazing limit: finite substrate share, with its weak-scattering value.
grazing_share = float(transmission(film, 1e-4))
weak = 0.01
weak_tail = tail_signal(source_response(weak), 1e-4)
weak_share = np.interp(film_tau, edges[:-1], weak_tail / weak_tail[0])
# Tolerance covers second-order scattering and the first depth cell.
assert abs(weak_share / (0.5 * weak * expn(2, film_tau)) - 1) < 0.04
assert grazing_share > 0.005


def scattered_in_film(angle):
    substrate = response @ (middle > film_tau).astype(float)
    signal = escape_weights(cosine(angle)) * substrate
    return signal[middle < film_tau].sum() / signal.sum()


# Straight-line error formulas, all relative to the film thickness.
def optical_x(angle):
    return film / (length * cosine(angle))


def ratio_part(angle):
    x = optical_x(angle)
    return (1 - np.exp(-x)) * ratio_error / x


def count_part(angle):
    x = optical_x(angle)
    return np.sqrt(np.expm1(x) / total_counts) / x


def tilt_part(angle):
    return np.tan(np.radians(angle)) * np.radians(tilt_error)


def spread_bias(angle):
    return -thickness_spread**2 / (2 * length * cosine(angle) * film)


def signals_by_quadrature(true_angle):
    scale = length * cosine(true_angle)
    top = quad(lambda z: np.exp(-z / scale), 0, film)[0]
    below = quad(lambda z: np.exp(-z / scale), film, np.inf)[0]
    return top, below


for angle in (45, 60, 75):
    mu = cosine(angle)
    top, below = signals_by_quadrature(angle)
    assert abs(length * mu * np.log1p(top / below) / film - 1) < 1e-6
    h = 1e-3
    change = length * mu * (np.log1p(top / below * (1 + h))
                            - np.log1p(top / below * (1 - h))) / (2 * h)
    assert abs(change * ratio_error / film / ratio_part(angle) - 1) < 1e-4
    small = 0.05
    high = signals_by_quadrature(angle + small)
    low = signals_by_quadrature(angle - small)
    slope = length * mu * (np.log1p(high[0] / high[1])
                           - np.log1p(low[0] / low[1])) / (2 * small)
    # Tolerance covers the third-order term of the central difference.
    assert abs(slope * tilt_error / film / tilt_part(angle) - 1) < 1e-3
    phase = 2 * np.pi * (np.arange(2000) + 0.5) / 2000
    local = film + np.sqrt(2) * thickness_spread * np.cos(phase)
    mean = np.mean(np.exp(-local / (length * mu)))
    bias = -length * mu * np.log(mean) / film - 1
    # A sinusoidal film has a small fourth cumulant.
    assert abs(bias / spread_bias(angle) - 1) < 0.03

share60 = np.exp(-optical_x(60))
top_counts = rng.poisson(total_counts * (1 - share60), 200000)
low_counts = rng.poisson(total_counts * share60, 200000)
sampled = length * cosine(60) * np.log1p(top_counts / low_counts)
assert abs(np.std(sampled) / film / count_part(60) - 1) < 0.02
best_x = brentq(lambda x: x - 2 * (1 - np.exp(-x)), 0.5, 3)
search = minimize_scalar(lambda a: count_part(a), bounds=(5, 85),
                         method="bounded")
assert abs(optical_x(search.x) - best_x) < 1e-3

# Direct total error: average the signals, invert, then take the rms error.
normal_x, normal_w = np.polynomial.hermite_e.hermegauss(7)
normal_w = normal_w / normal_w.sum()


def rms_error(angle, thickness=film, spread=thickness_spread,
              tilt=tilt_error, corrected=False):
    mu = cosine(angle)
    used_length = fitted_length(thickness, mu if corrected else 1.0)
    square = 0.0
    for shift, probability in zip(normal_x, normal_w):
        true_mu = cosine(angle + tilt * shift)
        patches = transmission(thickness + spread * normal_x, true_mu)
        share = np.sum(normal_w * patches)
        noise = np.sqrt(ratio_error**2
                        + 1 / (total_counts * share * (1 - share)))
        ratio = (1 / share - 1) * np.exp(noise * normal_x)
        error = used_length * mu * np.log1p(ratio) - thickness
        square += probability * np.sum(normal_w * error**2)
    return np.sqrt(square) / thickness


scan = np.arange(0, 85)


def best_angle(**options):
    values = np.array([rms_error(a, **options) for a in scan])
    place = int(np.argmin(values))
    return int(scan[place]), values[place]


for angle in (45, 60, 75):
    biases = elastic_bias(angle) + spread_bias(angle)
    budget = np.sqrt(ratio_part(angle)**2 + count_part(angle)**2
                     + tilt_part(angle)**2 + biases**2)
    # Tolerance covers products of effects left out of the simple sum.
    assert abs(budget / rms_error(angle) - 1) < 0.15

# In every case the length is fixed using the true thickness; with
# corrected=True this is done at each emission angle.
# A minimum at 84 deg is the edge of the scan, not an optimum. With a tilt
# error of 0.5 deg and no spread, solving self-consistently for the thickness
# gives an optimum near 64 deg (about 3.3 %) and about 6 % error at 84 deg.
cases = [
    ("all effects", {}),
    ("all, tilt 1 deg", dict(tilt=1.0)),
    ("all, film 1 nm", dict(thickness=1.0)),
    ("all, film 4 nm", dict(thickness=4.0)),
    ("elastic only", dict(spread=0.0, tilt=0.0)),
    ("tilt 0.5 deg only", dict(spread=0.0, corrected=True)),
    ("spread 0.2 nm only", dict(tilt=0.0, corrected=True)),
    ("spread 0.5 nm only", dict(spread=0.5, tilt=0.0, corrected=True)),
    ("tilt 0.1 deg only", dict(spread=0.0, tilt=0.1, corrected=True)),
    ("ratio and counts only", dict(spread=0.0, tilt=0.0, corrected=True)),
]
optima = {name: best_angle(**options) for name, options in cases}
assert 20 <= optima["all effects"][0] <= 65
assert rms_error(75) > 1.5 * optima["all effects"][1]
assert optima["tilt 0.1 deg only"][0] > 65
assert ratio_part(80) < ratio_part(60) < ratio_part(0)


# Effects outside the main model.
def slope_bias(angle):
    phase = 2 * np.pi * (np.arange(4000) + 0.5) / 4000
    p = np.sqrt(2) * slope_rms * np.cos(phase)
    area = np.sqrt(1 + p*p)
    local_mu = (cosine(angle) - p * np.sin(np.radians(angle))) / area
    assert np.all(local_mu > 0)
    projected = area * local_mu
    share = np.average(np.exp(-film / (length * local_mu)),
                       weights=projected)
    return -length * cosine(angle) * np.log(share) / film - 1


def refraction_bias(angle):
    sine = np.sin(np.radians(angle)) * np.sqrt(
        kinetic_energy / (kinetic_energy + inner_potential))
    return cosine(angle) / np.sqrt(1 - sine**2) - 1


def acceptance_bias(angle):
    offsets = acceptance_half * (2 * (np.arange(2000) + 0.5) / 2000 - 1)
    share = np.mean(np.exp(-film / (length * cosine(angle + offsets))))
    return -length * cosine(angle) * np.log(share) / film - 1


for angle in (60, 75):
    tangent2 = np.tan(np.radians(angle))**2
    predicted = 0.5 * slope_rms**2 * (1 - optical_x(angle) * tangent2)
    # Tolerance covers fourth-order slope terms.
    assert abs(slope_bias(angle) / predicted - 1) < 0.06
first_order = -inner_potential / (2 * kinetic_energy) * 3
assert abs(refraction_bias(60) / first_order - 1) < 0.04

forward_zero = np.log(reversed_walk(0, elastic_mfp, forward_g))


def forward_bias(angle):
    value = np.log(reversed_walk(angle, elastic_mfp, forward_g))
    return cosine(angle) * value / forward_zero - 1


print(f"film thickness: {film:.1f} nm")
print(f"inelastic mean free path: {inelastic_mfp:.1f} nm")
print(f"transport mean free path: {transport_mfp:.1f} nm")
print(f"total mean free path: {total_mfp:.3f} nm")
print(f"albedo: {albedo:.4f} (no unit)")
print(f"film depth in total mean free paths: {film_tau:.3f} (no unit)")
print(f"calibrated length L: {length:.3f} nm")
print(f"ratio error: {100*ratio_error:.1f} %")
print(f"total counts: {total_counts:.0f} counts")
print(f"tilt error: {tilt_error:.1f} deg")
print(f"thickness spread: {thickness_spread:.1f} nm")
print(f"best x for counting alone: {best_x:.3f} (no unit)")
print(f"best angle for counting alone: {search.x:.1f} deg")
print("Errors in % of thickness; x has no unit; angle in deg")
print("angle    x  ratio count  tilt spread elastic total-rms")
for angle in (0, 30, 45, 60, 70, 75, 80):
    print(f"{angle:4d} {optical_x(angle):6.3f}"
          f" {100*ratio_part(angle):5.2f} {100*count_part(angle):5.2f}"
          f" {100*tilt_part(angle):5.2f} {100*spread_bias(angle):6.2f}"
          f" {100*elastic_bias(angle):7.2f} {100*rms_error(angle):8.2f}")
print("Apparent thickness with elastic scattering alone")
for angle in (60, 80):
    print(f"  at {angle} deg: {film*(1+elastic_bias(angle)):.3f} nm")
print("Substrate share T: straight line, with scattering (no unit)")
for angle in (60, 80):
    print(f"  at {angle} deg: {np.exp(-optical_x(angle)):.4f},"
          f" {transmission(film, cosine(angle)):.4f}")
print(f"  limit at 90 deg with scattering: {grazing_share:.4f}")
print("Substrate signal last scattered inside the film")
for angle in (0, 60, 80):
    print(f"  at {angle} deg: {100*scattered_in_film(angle):.1f} %")
print("Scan minimum (deg, can be the scan edge) and rms error there (%), L fixed using the true thickness")
for name, (angle, value) in optima.items():
    print(f"  {name}: {angle} deg, {100*value:.2f} %")
print(f"largest walk-solver difference in ln T: {100*walk_difference:.2f} %")
print(f"kinetic energy, barrier: {kinetic_energy:.0f},"
      f" {inner_potential:.0f} eV")
print(f"rms slope: {slope_rms:.2f} (no unit)")
print(f"acceptance half-angle, uniform in emission angle: {acceptance_half:.1f} deg")
print(f"forward model (Henyey-Greenstein): elastic path {elastic_mfp:.1f} nm,"
      f" mean cosine {forward_g:.2f}")
print("Biases outside the main model in % of thickness (forward-elastic: replaces the elastic bias above, sampling error of a few tenths); angle in deg")
print("angle refraction slopes acceptance forward-elastic")
for angle in (60, 75, 80):
    print(f"{angle:4d} {100*refraction_bias(angle):9.2f}"
          f" {100*slope_bias(angle):7.2f}"
          f" {100*acceptance_bias(angle):9.2f}"
          f" {100*forward_bias(angle):10.1f}")
print("finished without a failed check")
```

Printed output:

```
film thickness: 2.0 nm
inelastic mean free path: 3.5 nm
transport mean free path: 25.0 nm
total mean free path: 3.070 nm
albedo: 0.1228 (no unit)
film depth in total mean free paths: 0.651 (no unit)
calibrated length L: 3.206 nm
ratio error: 5.0 %
total counts: 20000 counts
tilt error: 0.5 deg
thickness spread: 0.2 nm
best x for counting alone: 1.594 (no unit)
best angle for counting alone: 67.0 deg
Errors in % of thickness; x has no unit; angle in deg
angle    x  ratio count  tilt spread elastic total-rms
   0  0.624  3.72  1.05  0.00  -0.31    0.00     3.87
  30  0.720  3.56  1.01  0.50  -0.36   -0.20     3.76
  45  0.882  3.32  0.95  0.87  -0.44   -0.55     3.66
  60  1.248  2.86  0.89  1.51  -0.62   -1.49     3.87
  70  1.824  2.30  0.88  2.40  -0.91   -3.44     5.30
  75  2.410  1.89  0.93  3.26  -1.20   -6.19     7.85
  80  3.592  1.35  1.17  4.95  -1.80  -14.49    15.81
Apparent thickness with elastic scattering alone
  at 60 deg: 1.970 nm
  at 80 deg: 1.710 nm
Substrate share T: straight line, with scattering (no unit)
  at 60 deg: 0.2872, 0.2926
  at 80 deg: 0.0275, 0.0464
  limit at 90 deg with scattering: 0.0175
Substrate signal last scattered inside the film
  at 0 deg: 2.7 %
  at 60 deg: 7.0 %
  at 80 deg: 49.1 %
Scan minimum (deg, can be the scan edge) and rms error there (%), L fixed using the true thickness
  all effects: 48 deg, 3.65 %
  all, tilt 1 deg: 27 deg, 3.85 %
  all, film 1 nm: 48 deg, 4.41 %
  all, film 4 nm: 39 deg, 2.82 %
  elastic only: 58 deg, 3.30 %
  tilt 0.5 deg only: 84 deg, 2.36 %
  spread 0.2 nm only: 84 deg, 1.87 %
  spread 0.5 nm only: 19 deg, 4.25 %
  tilt 0.1 deg only: 84 deg, 1.81 %
  ratio and counts only: 84 deg, 1.78 %
largest walk-solver difference in ln T: 0.23 %
kinetic energy, barrier: 1380, 10 eV
rms slope: 0.03 (no unit)
acceptance half-angle, uniform in emission angle: 5.0 deg
forward model (Henyey-Greenstein): elastic path 2.5 nm, mean cosine 0.90
Biases outside the main model in % of thickness (forward-elastic: replaces the elastic bias above, sampling error of a few tenths); angle in deg
angle refraction slopes acceptance forward-elastic
  60     -1.06   -0.12      0.41        3.8
  75     -4.66   -1.44     -0.67       -8.3
  80     -9.88   -4.66     -5.57      -26.7
finished without a failed check
```
